# Counting Photons in Blue-Light Bias Stress of an Oxide Transistor

## Problem

A thin-film transistor with a channel of amorphous In-Ga-Zn-O is held under negative gate bias while blue light falls on it. A power meter in the plane of the film reads \(P=1\) mW/cm². The light has vacuum wavelength \(\lambda=450\) nm.

(a) How many photons arrive per square centimetre per second?

(b) The film is 40 nm thick and has an absorption coefficient of \(1000\ \mathrm{cm^{-1}}\) at this wavelength. The gate oxide is 100 nm of SiO₂. After one hour the threshold voltage has moved by \(-5\) V. If trapped positive charge at the channel side of the oxide causes the whole shift, how many trapped charges remain per absorbed photon?

## A tempting solution to part (a)

A photon of angular frequency \(\omega\) has energy \(\hbar\omega\). Light travels at speed \(c\), so its frequency is \(c/\lambda\), and therefore

\[
E=\hbar\,\frac{c}{\lambda}
=\frac{(1.0546\times10^{-34}\ \mathrm{J\,s})(2.9979\times10^{8}\ \mathrm{m/s})}{450\times10^{-9}\ \mathrm{m}}
=7.03\times10^{-20}\ \mathrm{J}.
\]

One milliwatt is \(10^{-3}\) J/s. Dividing the arriving energy by the energy of one photon gives

\[
\Phi=\frac{10^{-3}\ \mathrm{J\,cm^{-2}\,s^{-1}}}{7.03\times10^{-20}\ \mathrm{J}}
=1.42\times10^{16}\ \mathrm{cm^{-2}\,s^{-1}}.
\]

The units are right and the division is right. The answer is wrong.

## Where the fault lies

The quantity \(c/\lambda\) is the number of cycles per second, \(\nu\). The quantity that multiplies \(\hbar\) is the phase advance per second, \(\omega\). One cycle is a phase of \(2\pi\), so \(\omega=2\pi c/\lambda\). The solution has joined \(\hbar\) to the cyclic frequency and lost a factor \(2\pi\). Units cannot reveal this, because a radian has no dimension.

The energy itself gives a warning. In electronvolts, \(7.03\times10^{-20}\) J is 0.44 eV, which belongs to infrared light and not to blue.

To see that \(\hbar\) goes with the angular frequency, consider one standing wave of the field in a box of volume \(V\), with vector potential \(A=\mathcal N q(t)\sin kz\) and \(k=2\pi/\lambda\). The wave equation \(\partial_z^2A=c^{-2}\partial_t^2A\) gives

\[
\ddot q=-c^2k^2q=-\omega^2q,\qquad \omega=ck=\frac{2\pi c}{\lambda}.
\]

The electric field is \(-\partial_tA=-\mathcal N\dot q\sin kz\), and the magnetic field has magnitude \(\mathcal N k|q\cos kz|\). Over a whole number of half-waves, \(\sin^2kz\) and \(\cos^2kz\) both average to \(1/2\). The field energy is then

\[
\frac{\varepsilon_0}{2}\int(\mathcal E^2+c^2B^2)\,dV
=\frac{\varepsilon_0\mathcal N^2V}{4}\left(\dot q^2+\omega^2q^2\right).
\]

Choosing \(\mathcal N^2=2/(\varepsilon_0V)\) turns this into the energy of an oscillator of unit mass, \(H=\tfrac12(p^2+\omega^2q^2)\) with \(p=\dot q\). In quantum theory \([q,p]=i\hbar\). Define \(a=(\omega q+ip)/\sqrt{2\hbar\omega}\). Multiplying out,

\[
a^\dagger a=\frac{\omega^2q^2+p^2+i\omega[q,p]}{2\hbar\omega}
=\frac{H}{\hbar\omega}-\frac12,
\]

\[
[a,a^\dagger]=\frac{-i\omega[q,p]+i\omega[p,q]}{2\hbar\omega}
=\frac{-2i\omega(i\hbar)}{2\hbar\omega}=1.
\]

Hence \([H,a^\dagger]=\hbar\omega\,a^\dagger[a,a^\dagger]=\hbar\omega\,a^\dagger\). If \(H\psi=E_n\psi\), then \(H(a^\dagger\psi)=(E_n+\hbar\omega)(a^\dagger\psi)\). In the same way \(a\) lowers the energy by \(\hbar\omega\). The squared norm of \(a\psi\), for normalized \(\psi\), is \(E_n/(\hbar\omega)-\tfrac12\) and cannot be negative. Repeated lowering must therefore end at a state with \(a\psi=0\), whose energy is \(\hbar\omega/2\). All levels lie on a ladder with spacing

\[
\hbar\omega=\frac{h}{2\pi}\,\frac{2\pi c}{\lambda}=\frac{hc}{\lambda}.
\]

One step of the ladder is one photon. As a test, \(H\) was diagonalized on a grid of \(q\) values for \(\lambda=450\) nm. The spacing of the two lowest levels came out as 2.7551 eV, against 2.7552 eV from \(hc/\lambda\).

## Right solution to part (a)

In time \(t\) an area \(S\) receives the energy \(PSt\). If this consists of \(N_\gamma\) photons of equal energy, then \(PSt=N_\gamma hc/\lambda\), and

\[
\Phi=\frac{N_\gamma}{St}=\frac{P\lambda}{hc}.
\]

The photon energy is

\[
\frac{hc}{\lambda}=\frac{1239.84\ \mathrm{eV\,nm}}{450\ \mathrm{nm}}
=2.755\ \mathrm{eV}=4.414\times10^{-19}\ \mathrm{J},
\]

so that

\[
\boxed{\Phi=\frac{10^{-3}}{4.414\times10^{-19}}\ \mathrm{cm^{-2}\,s^{-1}}
=2.27\times10^{15}\ \mathrm{cm^{-2}\,s^{-1}}}
\]

or about \(2.3\times10^{15}\) photons per square centimetre per second. The tempting answer was too large by \(2\pi\).

At fixed irradiance the flux grows in proportion to \(\lambda\): light of twice the wavelength brings twice as many photons, each with half the energy. A comparison of two colours at equal irradiance is therefore not a comparison at equal photon flux.

The wavelength in the formula is the vacuum value. Inside a film of refractive index 2 the wave is half as long, but its frequency is unchanged, and so is the photon energy. If the stated 450 nm was measured in air, with an index of roughly 1.0003, the flux changes by 0.03 percent.

### A source that is not monochromatic

Let \(S(E)\,dE\) be the irradiance carried by photons with energies between \(E\) and \(E+dE\). This slice contributes \(S(E)\,dE/E\) to the flux. Since \(1/E=\lambda/(hc)\),

\[
\Phi=\int\frac{S(E)}{E}\,dE=\frac{1}{hc}\int\lambda\,S(E)\,dE
=\frac{P\langle\lambda\rangle}{hc},
\qquad
\langle\lambda\rangle=\frac{\int\lambda S\,dE}{\int S\,dE}.
\]

The mean is weighted by power. A lopsided spectrum shows that the nominal wavelength is no substitute for this mean. A main line centred at 450 nm was given a weaker, broader companion 0.15 eV lower in energy, with the total irradiance kept at 1 mW/cm². Its mean wavelength is 458.4 nm. Counting photons slice by slice in energy gives \(2.308\times10^{15}\ \mathrm{cm^{-2}\,s^{-1}}\), and \(P\langle\lambda\rangle/(hc)\), with the mean taken over wavelength, gives the same. Using 450 nm would put the flux 1.8 percent too low. The choice of weighting matters less here: a mean weighted by photon number is 459.0 nm, only 0.13 percent higher.

For a line symmetric in energy about \(E_0\), with standard deviation \(\sigma\), expand \(1/E\) about \(E_0\). The first-order term averages to zero, and the second-order term leaves

\[
\left\langle\frac1E\right\rangle\approx\frac1{E_0}\left(1+\frac{\sigma^2}{E_0^2}\right).
\]

A line that is Gaussian in energy, with a full width at half maximum corresponding to 20 nm, has \(\sigma/E_0\approx(20/450)/2.355=0.0189\). The correction is the square of this, 0.036 percent. If the power spectrum is instead symmetric in wavelength about 450 nm, then \(\langle\lambda\rangle=450\) nm and there is no correction. An error of 5 nm in the central wavelength matters more: it changes the flux by \(5/450=1.1\) percent.

## Part (b): from arriving photons to trapped charge

### Absorbed photons

The flux found above is the arriving flux. Ignore reflection for the moment and let the light cross the film once. A slice of thickness \(dz\) removes the fraction \(\alpha\,dz\) of the photons reaching it, so \(d\Phi/dz=-\alpha\Phi\) and \(\Phi(z)=\Phi(0)e^{-\alpha z}\). The fraction absorbed in a film of thickness \(d\) is \(1-e^{-\alpha d}\). Here

\[
\alpha d=(1000\ \mathrm{cm^{-1}})(40\times10^{-7}\ \mathrm{cm})=4.0\times10^{-3},
\]

\[
1-e^{-\alpha d}\approx\alpha d-\tfrac12(\alpha d)^2=3.99\times10^{-3}.
\]

The film absorbs

\[
\Phi_{\rm abs}=(2.265\times10^{15})(3.99\times10^{-3})\ \mathrm{cm^{-2}\,s^{-1}}
=9.04\times10^{12}\ \mathrm{cm^{-2}\,s^{-1}},
\]

which amounts to \(3.26\times10^{16}\) photons per cm² in 3600 s.

### Trapped charges

Let \(x\) run through the oxide from the channel at \(x=0\) to the gate at \(x=d_{\rm ox}\). Take as reference the state in which the field vanishes at the channel, so that \(\varphi(0)=\varphi'(0)=0\). Poisson's equation \(\varphi''=-\rho/\varepsilon\), integrated twice, gives the gate voltage needed to keep this state when the oxide holds charge \(\rho\):

\[
\Delta V=-\frac1\varepsilon\int_0^{d_{\rm ox}}\!dx\int_0^x\rho(x')\,dx'
=-\frac1\varepsilon\int_0^{d_{\rm ox}}(d_{\rm ox}-x')\rho(x')\,dx'.
\]

The last form follows by exchanging the order of integration: charge at \(x'\) is counted for every \(x\) between \(x'\) and \(d_{\rm ox}\). Since Poisson's equation is linear, fixed oxide charge adds the same \(\Delta V\) for any other fixed state of the channel, including the one that defines threshold. For a sheet of \(N\) positive elementary charges per unit area at \(x'=0\),

\[
\Delta V=-\frac{eN\,d_{\rm ox}}{\varepsilon}=-\frac{eN}{C},\qquad C=\frac{\varepsilon}{d_{\rm ox}}.
\]

Positive charge moves the threshold in the negative direction, as observed in the problem. With relative permittivity 3.9, \(C=34.5\) nF/cm², and

\[
N=\frac{C\,|\Delta V|}{e}
=\frac{(34.53\times10^{-9}\ \mathrm{F/cm^2})(5\ \mathrm{V})}{1.602\times10^{-19}\ \mathrm{C}}
=1.08\times10^{12}\ \mathrm{cm^{-2}}.
\]

If the charge fills a layer of thickness \(w\) uniformly, its mean depth is \(w/2\), and the double integral reduces the shift by the factor \(1-w/(2d_{\rm ox})\). For \(w=2\) nm this is 0.99. Numerical integration of Poisson's equation with such a layer gives \(-4.95\) V, in agreement.

### Charges per absorbed photon

\[
\boxed{Y=\frac{N}{\Phi_{\rm abs}t}=\frac{1.08\times10^{12}}{3.26\times10^{16}}
=3.3\times10^{-5}}
\]

In this single-pass estimate, about one charge remains for every 30,000 absorbed photons. The flux of the tempting solution would have made \(Y\) too small by \(2\pi\).

If every absorbed photon left one trapped charge, the whole shift would be complete after \(1.08\times10^{12}/9.04\times10^{12}=0.12\) s. The supply of photons does not explain why it takes an hour. The number \(Y\) is an average over that hour and counts the charge still present at its end. It cannot tell whether few carriers were captured or many were captured and later released, so it is not the quantum efficiency of a single microscopic process.

## What reflection and interference change

The film lies on 100 nm of oxide and a silicon gate, and reflected waves overlap in it. For normal incidence the electric field \(\psi(z)\) obeys \(\psi''+k_0^2n^2\psi=0\), with \(k_0=2\pi/\lambda\) and complex index \(n\) in each layer. Both \(\psi\) and \(\psi'\) are continuous at the interfaces. Silicon is treated as infinitely thick, so it contains a departing wave alone, and at its surface \(\psi=1\), \(\psi'=ik_0n_{\rm Si}\). From there the solution is carried back towards the air. Across a layer of thickness \(s\), with \(\kappa_n=k_0n\),

\[
\psi(z-s)=\psi(z)\cos\kappa_ns-\frac{\psi'(z)}{\kappa_n}\sin\kappa_ns,
\]

\[
\psi'(z-s)=\psi'(z)\cos\kappa_ns+\kappa_n\psi(z)\sin\kappa_ns.
\]

In air \(\psi\) is the sum of an incident wave of amplitude \(a\) and a reflected wave of amplitude \(b\). At the film surface \(\psi=a+b\) and \(\psi'=ik_0(a-b)\), hence \(a=\tfrac12[\psi+\psi'/(ik_0)]\).

The energy flow is proportional to \(F=\mathrm{Im}(\psi^*\psi')\), which equals \(k_0|a|^2\) for the incident wave. Its derivative is

\[
F'=\mathrm{Im}(|\psi'|^2+\psi^*\psi'')=-k_0^2\,\mathrm{Im}(n^2)\,|\psi|^2 .
\]

Write the film index as \(n_{\rm f}+i\kappa\). Then \(\mathrm{Im}(n^2)=2n_{\rm f}\kappa\). A travelling wave has \(|\psi|^2\propto e^{-2k_0\kappa z}\), so \(\alpha=2k_0\kappa\). The absorbed fraction is the drop of \(F\) across the film divided by \(k_0|a|^2\):

\[
\mathcal A=n_{\rm f}\,\alpha\int_{\rm film}\left|\frac{\psi}{a}\right|^2dz .
\]

Absorption follows the local field squared, which the single-pass estimate does not know.

With rough indices of 2.0 for the film, 1.46 for the oxide and \(4.7+0.1i\) for silicon, the stack reflects 60 percent of the light, and \(\mathcal A=2.83\times10^{-3}\). The drop of \(F\) and a separate numerical integration of \(|\psi|^2\) agree on this value. It is 0.71 of the single-pass result, and \(Y\) rises to \(4.7\times10^{-5}\). These digits belong to the chosen parameters: a film index of 1.9 or 2.1 gives a ratio of 0.75 or 0.67, and an oxide of 95 or 105 nm gives 0.81 or 0.61.

The same wave calculation recovers the exponential law when reflections are removed. For a thick film with \(\alpha d=2\) between media of matching index it gives 0.865, equal to \(1-e^{-2}\); the thin-film form \(\alpha d\) would give the impossible fraction 2.

The thickness of the oxide sets the phase of the returning wave. A round trip adds the phase \(2k_0n_{\rm ox}d_{\rm ox}\), so the pattern repeats when \(d_{\rm ox}\) grows by \(\lambda/(2n_{\rm ox})=154\) nm. Over one such period, with the film, the wavelength and all indices held fixed, the absorbed fraction runs from 0.35 to 2.3 times the single-pass value. Equal incident flux on two different stacks does not mean equal absorbed flux.

## The model beside a real device

The optical gap of amorphous In-Ga-Zn-O is roughly 3 eV, so photons of 2.76 eV are absorbed mainly through states in the gap. This makes the absorption coefficient depend on how the film was made, and \(1000\ \mathrm{cm^{-1}}\) is a rough choice. With \(100\ \mathrm{cm^{-1}}\) and everything else unchanged, the single-pass \(Y\) becomes \(3.3\times10^{-4}\), ten times larger. Of the effects sized here, this and interference dominate the uncertainty of \(Y\); neither touches the incident flux.

Real devices can also break the assumption that all the charge sits in the oxide next to the channel. Charged defects within the film may contribute to the shift, and \(N\) is then an equivalent sheet density, not a count of oxide traps. Metal electrodes and covering layers, absent from this stack, change the light that reaches the film.

Heating by the lamp is small under the conditions stated. If all of the 1 mW/cm², or 10 W/m², became heat and left through air cooling of 10 W/(m² K), the steady temperature rise would be 1 K.

## Values computed for the example and the checks

```
Irradiance: 1.0 mW/cm2
Vacuum wavelength: 450 nm
Planck constant h: 6.62607e-34 J s
Speed of light c: 2.99792e+08 m/s
Product hc: 1239.84 eV nm
Photon energy: 4.4143e-19 J
Photon energy: 2.7552 eV
Level spacing of field mode on grid: 2.7551 eV
Incident photon flux: 2.2654e+15 1/(cm2 s)
Lopsided test spectrum, mean wavelength: 458.43 nm
Lopsided test spectrum, counted flux: 2.3078e+15 1/(cm2 s)
Lopsided test spectrum, flux from mean: 2.3078e+15 1/(cm2 s)
Film thickness: 40 nm
Absorption coefficient (rough): 1000 1/cm
Single-pass absorbed fraction: 3.9920e-03
Absorbed flux, single pass: 9.043e+12 1/(cm2 s)
Matched film, alpha*d=2, wave result: 0.8647
Matched film, alpha*d=2, exponential law: 0.8647
Stress time: 3600 s
Incident dose: 8.155e+18 1/cm2
Absorbed dose, single pass: 3.256e+16 1/cm2
Oxide thickness: 100 nm
Oxide relative permittivity: 3.9
Oxide capacitance: 34.53 nF/cm2
Threshold shift (chosen): -5.0 V
Trapped sheet density: 1.078e+12 1/cm2
Trapped charges per absorbed photon: 3.31e-05
Source width (FWHM): 20 nm
Flux change from source width: 0.036 percent
Wavelength error considered: 5 nm
Flux change from that error: 1.11 percent
Air index (rough): 1.0003
Flux change if 450 nm is in air: 0.03 percent
Indices film, oxide (rough): 2.00, 1.46
Complex index silicon (rough): 4.7 + 0.1i
Stack reflectance: 0.600
Film absorbed fraction with interference: 2.829e-03
Same from integral of field squared: 2.829e-03
Ratio to single pass: 0.709
Oxide scan range: 100 to 254 nm
Lowest ratio in oxide scan: 0.347
Highest ratio in oxide scan: 2.317
Charges per absorbed photon, interference: 4.67e-05
Lower absorption coefficient: 100 1/cm
Charges per absorbed photon, lower value: 3.30e-04
Depth of trapped charge layer: 2 nm
Shift with that depth, Poisson: -4.951 V
Air cooling coefficient (rough): 10 W/(m2 K)
Heating bound: 1.00 K
```
